# Antiparallel Tunnelling as a Geometric Mean in Symmetry-Filtered Magnetic Junctions, part 1

(Sections cited here and not found follow in the second part.)

## 1. The result and its derivation

### Statement

Let an insulating, non-magnetic barrier separate two ferromagnetic electrodes. Write $T_{\sigma\sigma'}(\mathbf k)$ for the transmission of an electron that meets spin character $\sigma$ in the left electrode and $\sigma'$ in the right one, where $M$ means majority and $m$ minority. If a single evanescent state carries the current in every configuration, and the two interfaces are mirror images, then at each transverse wavevector $\mathbf k$

$$T_{Mm}=T_{mM}=\sqrt{T_{MM}\,T_{mm}} .\tag{1}$$

The parallel and antiparallel conductances then obey

$$G_P-G_{AP}=\frac{e^2}{h}\sum_{\mathbf k}\left(\sqrt{T_{MM}}-\sqrt{T_{mm}}\right)^2\ge 0 ,\tag{2}$$

so the magnetoresistance $\mathrm{TMR}=(G_P-G_{AP})/G_{AP}$ cannot be negative.

Equation (1) is a leading-order law for a thick barrier. It assumes independent electrons, coherent tunnelling, conserved $\mathbf k$ and spin, no spin-orbit coupling, collinear magnetizations and vanishing bias. The word "identical", applied to the electrodes, has to include the interfaces: a reflection in the middle plane, or an inversion, must carry one interface into the other. A twofold rotation about an in-plane axis is not enough by itself, because it relates different $\mathbf k$.

In the parallel state one spin is majority in both electrodes and the other is minority in both. In the antiparallel state each spin is majority on one side and minority on the other. Hence

$$G_P=\frac{e^2}{h}\sum_{\mathbf k}(T_{MM}+T_{mm}),\qquad G_{AP}=\frac{e^2}{h}\sum_{\mathbf k}(T_{Mm}+T_{mM}).\tag{3}$$

### Transmission from the Green function

Fix $\mathbf k$ and one spin. Describe the barrier by layers $1,\dots,N$, with a few orthonormal orbitals per layer and Hamiltonian $H_B$. The left electrode couples to layer 1 and the right electrode to layer $N$, through matrices $V_L$ and $V_R$ that take electrode amplitudes into the barrier. For an electrode with Hamiltonian $H_e$, define the self-energy and the broadening

$$\Sigma=V(E+i0^+-H_e)^{-1}V^\dagger,\qquad \Gamma=i(\Sigma-\Sigma^\dagger)=2\pi V\delta(E-H_e)V^\dagger\ge0 .\tag{4}$$

The second form of $\Gamma$ follows because the anti-Hermitian part of the electrode Green function is $-i\pi\delta(E-H_e)$.

Let an electron arrive from the right in the state $|q\rangle$ of the uncoupled right electrode. The amplitude there is $|q\rangle$ plus the outgoing response $(E+i0^+-H_R)^{-1}V_R^\dagger\psi_N$, and the left electrode contains an outgoing response alone. Inserting both into the barrier equation gives

$$(E-H_B-\Sigma_L-\Sigma_R)\psi=V_R|q\rangle,\qquad \psi_1=G_{1N}V_R|q\rangle ,$$

where $G=(E-H_B-\Sigma_L-\Sigma_R)^{-1}$ and $G_{1N}$ is its block between layers 1 and $N$.

The rate at which probability enters the left electrode follows from its amplitude $\chi=(E+i0^+-H_L)^{-1}V_L^\dagger\psi_1$. The Schrödinger equation gives the inflow as

$$\frac{2}{\hbar}\,\mathrm{Im}\left(\chi^\dagger V_L^\dagger\psi_1\right)
=\frac{2}{\hbar}\,\mathrm{Im}\left(\psi_1^\dagger\Sigma_L^\dagger\psi_1\right)
=\frac1\hbar\psi_1^\dagger\Gamma_L\psi_1 .$$

Summing over incoming states per unit energy uses $\sum_q V_R|q\rangle\delta(E-E_q)\langle q|V_R^\dagger=\Gamma_R/2\pi$. The rate per unit energy is therefore $T/h$, with

$$T=\mathrm{Tr}\left[\Gamma_L G_{1N}\Gamma_R G_{1N}^\dagger\right].\tag{5}$$

The transmission from left to right is the same. To see this, put $\Gamma=\Gamma_L+\Gamma_R$. Then $G^{-1}-(G^\dagger)^{-1}=i\Gamma$. Multiplication by $G$ on the left and $G^\dagger$ on the right, or in the opposite order, gives $G^\dagger-G=iG\Gamma G^\dagger=iG^\dagger\Gamma G$. Thus $\mathrm{Tr}[\Gamma_LG\Gamma G^\dagger]=\mathrm{Tr}[\Gamma_LG^\dagger\Gamma G]$. The parts containing $\Gamma_L$ twice are equal by cyclic rotation, so the parts containing $\Gamma_R$ are equal too. A small voltage $V$ opens an energy window $eV$, and the current $e(eV)T/h$ gives the conductance $e^2T/h$ used in (3).

### Separating the barrier from the interfaces

Let $g=(E-H_B)^{-1}$ be the Green function of the isolated barrier. The energy is real and is not an eigenvalue of $H_B$, so $g$ is Hermitian. From $G^{-1}=g^{-1}-\Sigma_L-\Sigma_R$ follows $G=g+g(\Sigma_L+\Sigma_R)G$. Its two relevant blocks are

$$G_{1N}=g_{1N}+g_{11}\Sigma_LG_{1N}+g_{1N}\Sigma_RG_{NN},\tag{6}$$
$$G_{NN}=g_{NN}+g_{N1}\Sigma_LG_{1N}+g_{NN}\Sigma_RG_{NN}.\tag{7}$$

The term $g_{N1}\Sigma_LG_{1N}$ in (7) describes an electron that has crossed the barrier, is reflected, and crosses back. In (6) it yields a contribution with three barrier crossings instead of one. For a thick barrier it is dropped, unless an interface resonance compensates the extra decay; that exception is treated in the second half. Then $G_{NN}\simeq(1-g_{NN}\Sigma_R)^{-1}g_{NN}$, and (6) becomes

$$G_{1N}\simeq(1-g_{11}\Sigma_L)^{-1}g_{1N}\left[1+\Sigma_R(1-g_{NN}\Sigma_R)^{-1}g_{NN}\right].$$

Since $(1-\Sigma g)\Sigma=\Sigma(1-g\Sigma)$, one has $\Sigma(1-g\Sigma)^{-1}=(1-\Sigma g)^{-1}\Sigma$. The bracket is therefore

$$1+(1-\Sigma_Rg_{NN})^{-1}\Sigma_Rg_{NN}=(1-\Sigma_Rg_{NN})^{-1},$$

and

$$G_{1N}\simeq(1-g_{11}\Sigma_L)^{-1}\,g_{1N}\,(1-\Sigma_Rg_{NN})^{-1}.\tag{8}$$

The first factor knows the left electrode alone and the last factor the right one alone. They are not yet of the same form, since the order of $g$ and $\Sigma$ differs. For the geometric mean it must be shown that entry and exit carry the same weight.

### One matrix for entry and exit

For either interface let $g$ now denote the local block, $g_{11}$ or $g_{NN}$, and define

$$\mathcal T=\Sigma(1-g\Sigma)^{-1}=(1-\Sigma g)^{-1}\Sigma,\qquad X=i(\mathcal T-\mathcal T^\dagger).\tag{9}$$

Using the first form of $\mathcal T$ and its adjoint $(1-\Sigma^\dagger g)^{-1}\Sigma^\dagger$,

$$\mathcal T-\mathcal T^\dagger=(1-\Sigma^\dagger g)^{-1}\left[(1-\Sigma^\dagger g)\Sigma-\Sigma^\dagger(1-g\Sigma)\right](1-g\Sigma)^{-1}.$$

The two products $\Sigma^\dagger g\Sigma$ cancel in the bracket, which leaves $\Sigma-\Sigma^\dagger$. Using the second form and its adjoint $\Sigma^\dagger(1-g\Sigma^\dagger)^{-1}$,

$$\mathcal T-\mathcal T^\dagger=(1-\Sigma g)^{-1}\left[\Sigma(1-g\Sigma^\dagger)-(1-\Sigma g)\Sigma^\dagger\right](1-g\Sigma^\dagger)^{-1},$$

where $\Sigma g\Sigma^\dagger$ cancels. Multiplication by $i$ gives

$$X=(1-\Sigma^\dagger g)^{-1}\Gamma(1-g\Sigma)^{-1}=(1-\Sigma g)^{-1}\Gamma(1-g\Sigma^\dagger)^{-1}\ge0 .\tag{10}$$

Positivity holds because each form is $A^\dagger\Gamma A$ for some matrix $A$, with $\Gamma\ge0$.

Insert (8) into (5) and rotate the trace cyclically. The left electrode appears in the first form of (10), the right electrode in the second, and

$$T=\mathrm{Tr}\left[X_L\,g_{1N}\,X_R\,g_{1N}^\dagger\right].\tag{11}$$

All dependence on the magnetic state sits in $X_L$ and $X_R$. The barrier block $g_{1N}$ is the same for both spins because the barrier is non-magnetic.

### One evanescent state

The matrix $g_{1N}$ has a singular-value decomposition. If its largest term carries the current,

$$g_{1N}\simeq s\,u\,v^\dagger,\qquad s>0,\quad u^\dagger u=v^\dagger v=1 .\tag{12}$$

The number $s$ is an inverse energy and contains the exponential decay. The vectors $u$ and $v$ give the combinations of end-layer orbitals through which this state couples to the two electrodes. Equation (11) then factorizes:

$$T_{\sigma\sigma'}=s^2\,W^L_\sigma W^R_{\sigma'},\qquad W^L_\sigma=u^\dagger X_{L\sigma}u,\quad W^R_{\sigma'}=v^\dagger X_{R\sigma'}v .\tag{13}$$

The weights $W$ are energies and are non-negative. They measure how strongly the open Bloch states of an electrode couple to the evanescent state. This is the symmetry filter: a Bloch state with the wrong symmetry has no component along $u$, whatever its density of states.

Two consequences need no relation between the interfaces:

$$T_{Mm}T_{mM}=T_{MM}T_{mm},\tag{14}$$
$$T_{MM}+T_{mm}-T_{Mm}-T_{mM}=s^2(W^L_M-W^L_m)(W^R_M-W^R_m).\tag{15}$$

The right-hand side of (15) is negative when one interface favours majority electrons and the other favours minority electrons. A dominant evanescent state is therefore not enough to fix the sign of the magnetoresistance.

### What symmetry must supply

Let reflection in the middle plane of the junction map layer 1 to layer $N$ by a unitary matrix $\mathsf M$, and layer $N$ to layer 1 by $\mathsf M'$. Reflection leaves $\mathbf k$ unchanged. Without spin-orbit coupling it can act on the orbitals alone, so the spin character is kept. For electrodes of the same spin character,

$$\Sigma_R=\mathsf M\Sigma_L\mathsf M^\dagger,\quad g_{NN}=\mathsf Mg_{11}\mathsf M^\dagger,\quad g_{N1}=\mathsf Mg_{1N}\mathsf M'^\dagger .$$

The first two relations give $X_R=\mathsf MX_L\mathsf M^\dagger$. Hermiticity of $g$ gives $g_{N1}=g_{1N}^\dagger=s\,v\,u^\dagger$, while the third relation gives $g_{N1}=s(\mathsf Mu)(\mathsf M'v)^\dagger$. Two equal rank-one matrices have parallel left vectors, so $v=e^{i\alpha}\mathsf Mu$, and

$$W^R_\sigma=u^\dagger\mathsf M^\dagger\mathsf MX_{L\sigma}\mathsf M^\dagger\mathsf Mu=W^L_\sigma\equiv W_\sigma .\tag{16}$$

The argument did not use $\mathsf M'\mathsf M=1$. It therefore also covers a reflection combined with an in-plane shift, which can add phases at fixed $\mathbf k$.

Inversion sends $\mathbf k$ to $-\mathbf k$ and must be combined with time reversal within each spin channel, which holds when the spin-channel Hamiltonian is real in position space: $H(-\mathbf k)=H(\mathbf k)^*$. Let $\mathsf P$ be the inversion matrix between the end layers, its own inverse on the return trip up to a phase. At fixed $\mathbf k$ the combination gives $\Sigma_R=\mathsf P\Sigma_L^{T}\mathsf P^\dagger$ and $g_{NN}=\mathsf Pg_{11}^{T}\mathsf P^\dagger$, where $T$ as a superscript means transpose. By the two forms in (9), $\mathcal T_R=\mathsf P\mathcal T_L^{T}\mathsf P^\dagger$, hence $X_R=\mathsf PX_L^*\mathsf P^\dagger$ because $X$ is Hermitian. The barrier relation now involves $g_{1N}^*$ and gives $v=e^{i\alpha}\mathsf Pu^*$. The right weight is $(u^\dagger X_Lu)^*$, which equals the left weight because that number is real.

### The geometric mean and the sign

With (16), equation (13) reads

$$T_{MM}=s^2W_M^2,\qquad T_{mm}=s^2W_m^2,\qquad T_{Mm}=T_{mM}=s^2W_MW_m .\tag{17}$$

Since $s$ and the weights are non-negative, $\sqrt{T_{MM}T_{mm}}=s^2W_MW_m$, which is (1). Putting (17) into (3), the summand of $G_P-G_{AP}$ is $s^2(W_M-W_m)^2=(\sqrt{T_{MM}}-\sqrt{T_{mm}})^2$, which is (2). The difference vanishes only if the two parallel transmissions agree at every $\mathbf k$. The ratio TMR is defined when $G_{AP}>0$.

At one $\mathbf k$, with $\eta=W_m/W_M$, the ratio is

$$\frac{T_{MM}+T_{mm}}{2T_{Mm}}-1=\frac{1+\eta^2}{2\eta}-1=\frac{(1-\eta)^2}{2\eta}.\tag{18}$$

It is unchanged when majority and minority are exchanged, and it grows without limit as $\eta\to0$. If $\eta$ vanishes because symmetry decouples the minority electrons from the favoured state, the assumption of one state fails first, since the minority current is then left to another evanescent state. If it vanishes because the last minority channel closes, all elements of $X_m$ go to zero together and (1) can continue to hold. The junction TMR must be formed from summed conductances, not from an average of (18).

Thermal smearing in linear response multiplies each transmission by $-\partial f/\partial E\ge0$, with $f$ the Fermi function, and integrates over energy. If (17) holds at the energies that matter, the difference remains a sum of non-negative terms. A finite bias is different: the two electrodes are then sampled at different energies relative to their bands, and (16) no longer applies.

## 2. Corrections, a worked junction and limits

### Symbols and results carried over

At fixed $\mathbf k$, $g$ is the Hermitian Green function of the isolated barrier of $N$ layers, $\Sigma$ an electrode self-energy and $\Gamma=i(\Sigma-\Sigma^\dagger)$. The interface matrices are $\mathcal T=\Sigma(1-g\Sigma)^{-1}$, with the local end block of $g$, and $X=i(\mathcal T-\mathcal T^\dagger)\ge0$. Without repeated crossings, $T=\mathrm{Tr}[X_Lg_{1N}X_Rg_{1N}^\dagger]$. If $g_{1N}\simeq s\,uv^\dagger$ and the interfaces are mirror images, $T_{\sigma\sigma'}=s^2W_\sigma W_{\sigma'}$ with $W_\sigma=u^\dagger X_\sigma u$; $M$ and $m$ denote majority and minority. This gives the geometric mean (1) and $\mathrm{TMR}\ge0$.

### A second evanescent state

Take a pure reflection, so that $\mathsf M'=\mathsf M^\dagger$, and define $K=g_{1N}\mathsf M$. From $g_{N1}=\mathsf Mg_{1N}\mathsf M$ and $g_{N1}=g_{1N}^\dagger$,

$$K^\dagger=\mathsf M^\dagger g_{1N}^\dagger=\mathsf M^\dagger\mathsf Mg_{1N}\mathsf M=K .$$

With $X_R=\mathsf MX_{\sigma'}\mathsf M^\dagger$, where $X_{\sigma'}$ is the matrix of a left interface, the transmission becomes

$$T_{\sigma\sigma'}=\mathrm{Tr}[X_\sigma KX_{\sigma'}K]=\sum_{ij}K_iK_jX^\sigma_{ij}X^{\sigma'}_{ji}\tag{19}$$

in the eigenbasis of $K$. The real eigenvalues $K_j$ are signed barrier amplitudes, and $|K_1|=s$. Keep two states and set $r=K_2/K_1$, $\rho_\sigma=X^\sigma_{12}/X^\sigma_{11}$. Since $X_{21}=X_{12}^*$, to first order in $r$

$$T_{\sigma\sigma'}\simeq K_1^2X^\sigma_{11}X^{\sigma'}_{11}\left[1+2r\,\mathrm{Re}(\rho_\sigma\rho_{\sigma'}^*)\right].$$

The square root of $T_{MM}T_{mm}$ has the correction $r(|\rho_M|^2+|\rho_m|^2)$, and $T_{Mm}$ has $2r\,\mathrm{Re}(\rho_M\rho_m^*)$. Their difference is

$$\frac{\sqrt{T_{MM}T_{mm}}}{T_{Mm}}-1\simeq r\,|\rho_m-\rho_M|^2 .\tag{20}$$

Positivity of $X$ requires $|X_{12}|^2\le X_{11}X_{22}$, so $|\rho_\sigma|^2\le X^\sigma_{22}/X^\sigma_{11}$. A sufficient criterion for one dominant state is therefore

$$|r|\,X^\sigma_{22}/X^\sigma_{11}\ll1\quad\text{for both spins.}\tag{21}$$

A small ratio of barrier amplitudes is not sufficient if the favoured state hardly couples to one spin.

The sign of TMR can survive the failure of (1). If all $K_j$ have the same sign, write $K=\pm Q^2$ with $Q$ positive and $Y_\sigma=QX_\sigma Q$. Then $T_{\sigma\sigma'}=\mathrm{Tr}[Y_\sigma Y_{\sigma'}]$, and

$$T_{MM}+T_{mm}-2T_{Mm}=\mathrm{Tr}\left[(Y_M-Y_m)^2\right]\ge0 .\tag{22}$$

The Cauchy–Schwarz inequality also gives $T_{Mm}\le\sqrt{T_{MM}T_{mm}}$. If the signs differ, the same combination for two states is, with $\Delta=X^M-X^m$,

$$K_1^2\Delta_{11}^2+K_2^2\Delta_{22}^2+2K_1K_2|\Delta_{12}|^2 ,\tag{23}$$

which can be negative. Both (22) and (23) still omit repeated crossings.

For a thick barrier with one dominant evanescent state and mirror-image interfaces, the antiparallel transmission is the geometric mean of the parallel ones and the TMR cannot be negative; a second state corrects this rule and, if the barrier amplitudes have opposite signs, can reverse the sign. It remains to test these results numerically in a layer model, compare the model with a real junction, and work through cases of negative TMR.
